# Stationary spanning vectors of a copper-like Fermi surface for (001) coupling: a program that tests the result

```python
"""Stationary spanning vectors of a copper-like fcc Fermi surface, (001) spacer.

Result under test: the coupling of two weak magnetic planes N layers apart is,
at large N, a sum over stationary spanning vectors q of
  Phi = -[T/sinh(2 pi T N/w)] cos(q N + pi s/4) / (pi N sqrt|det H| g1 |g2|).
Symbols: p = k a/2 (p_z is the phase per layer); energies in units of t;
g1, g2 = dE/dp_z on the two sheets; 2/w = 1/g1 + 1/|g2|; H = Hessian of q in
(p_x, p_y); s = signature of H; T = thermal energy.  The coupling per surface
atom, parallel minus antiparallel, is 4 V^2 Phi for plane potentials +-V.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar, root

PI = np.pi
a = 0.361e-9                 # cubic lattice constant, m (rough copper value)
t_eV = 3.0                   # chosen energy scale
V_eV = 0.1                   # chosen spin potential of a magnetic plane
temperature = 200.0          # K
t_J = t_eV * sc.e
d = a / 2


# ---------- band: three neighbour shells ----------
def shells(x, y, z):
    cx, cy, cz = np.cos(x), np.cos(y), np.cos(z)
    dx, dy, dz = 2*cx*cx - 1, 2*cy*cy - 1, 2*cz*cz - 1
    return (3 - (cx*cy + cy*cz + cz*cx),
            3 - (dx + dy + dz),
            3 - (dx*cy*cz + dy*cz*cx + dz*cx*cy))


p_free = (12 * PI**2) ** (1 / 3) / 2     # free-electron radius, one electron/atom
L_point = np.full(3, PI / 2)
neck_dir = np.array([1, 1, -2]) / np.sqrt(6)
target = (1.06, 0.95, 0.19)              # rough radii: [100], [110], neck
points = [np.array([0, 0, target[0] * p_free]),
          np.array([1, 1, 0]) / np.sqrt(2) * target[1] * p_free,
          L_point + neck_dir * target[2] * p_free]
rows = np.array([shells(*p) for p in points])
r2, r3, trial_level = np.linalg.solve(
    np.column_stack([rows[:, 1], rows[:, 2], -np.ones(3)]), -rows[:, 0])


def band(x, y, z):
    s1, s2, s3 = shells(x, y, z)
    return s1 + r2 * s2 + r3 * s3


n = 96
mid = (np.arange(n) + 0.5) * PI / n
cube = band(mid[:, None, None], mid[None, :, None], mid[None, None, :])
level = float(np.median(cube))           # half filling: one electron per atom
trial_count = 2 * np.mean(cube < trial_level)

# independent count in a primitive cell of the reciprocal lattice
m = 90
u = (np.arange(m) + 0.37) / m
u1, u2, u3 = u[:, None, None], u[None, :, None], u[None, None, :]
count = 2 * np.mean(band(PI*(-u1+u2+u3), PI*(u1-u2+u3), PI*(u1+u2-u3)) < level)
assert abs(count - 1) < 3e-3             # step-function counting noise

# same band as a sum over lattice vectors, for exact derivatives
R_list, h_list = [], []
for R in itertools.product(range(-2, 3), repeat=3):
    kind = tuple(sorted(map(abs, R)))
    hop = {(0, 1, 1): -1/4, (0, 0, 2): -r2/2, (1, 1, 2): -r3/8}.get(kind)
    if hop is not None:
        R_list.append(R)
        h_list.append(hop)
R_vec, hops = np.array(R_list, float), np.array(h_list)
offset = 3 * (1 + r2 + r3)


def derivs(p):
    phase = R_vec @ p
    hc = hops * np.cos(phase)
    return (offset + hc.sum(), -(hops * np.sin(phase)) @ R_vec,
            -(R_vec.T * hc) @ R_vec)


probe = np.array([0.3, 1.1, 2.0])
assert abs(derivs(probe)[0] - band(*probe)) < 1e-12


# ---------- search for stationary spanning vectors ----------
def conditions(v, mu):
    e1, g1, _ = derivs(np.array([v[0], v[1], v[2]]))
    e2, g2, _ = derivs(np.array([v[0], v[1], v[3]]))
    return [e1 - mu, e2 - mu,
            g1[0]*g2[2] - g2[0]*g1[2], g1[1]*g2[2] - g2[1]*g1[2]]


def sheet_hessian(p):
    _, g, h = derivs(p)
    s = -g[:2] / g[2]
    return -(h[:2, :2] + np.outer(h[:2, 2], s) + np.outer(s, h[:2, 2])
             + h[2, 2] * np.outer(s, s)) / g[2]


def crossings(x, y):
    z = np.linspace(0, 2*PI, 241) + 0.0123
    e = band(x, y, z) - level
    hit = np.nonzero(e[:-1] * e[1:] < 0)[0]
    return [brentq(lambda q: band(x, y, q) - level, z[i], z[i+1]) for i in hit]


def multiplicity(x, y):
    images = set()
    for sx, sy in itertools.product((1, -1), repeat=2):
        for b, c in ((sx*x, sy*y), (sy*y, sx*x)):
            i = round((b + c) / (2*PI), 5) % 1
            j = round((b - c) / (2*PI), 5) % 1
            images.add((round(i, 4) % 1, round(j, 4) % 1))
    return len(images)


found, starts = [], 0
step = PI / 15
for i in range(15):
    for j in range(i + 1):
        x0, y0 = (i + 0.4) * step, (j + 0.2) * step
        if x0 + y0 > PI:
            continue
        zs = crossings(x0, y0)
        slopes = [derivs(np.array([x0, y0, z]))[1][2] for z in zs]
        for k1, k2 in itertools.product(range(len(zs)), repeat=2):
            if not (slopes[k1] > 0 > slopes[k2]):
                continue
            starts += 1
            sol = root(conditions, [x0, y0, zs[k1], zs[k2]], args=(level,),
                       tol=1e-13)
            if np.max(np.abs(conditions(sol.x, level))) > 1e-9:
                continue
            x, y, z1, z2 = sol.x
            x, y = np.abs((np.array([x, y]) + PI) % (2*PI) - PI)
            if x + y > PI + 1e-7:
                x, y, z1, z2 = PI - x, PI - y, z1 + PI, z2 + PI
            x, y = max(x, y), min(x, y)
            p1, p2 = np.array([x, y, z1]), np.array([x, y, z2])
            g1, g2 = derivs(p1)[1][2], derivs(p2)[1][2]
            if g1 < 0 < g2:
                p1, p2, g1, g2 = p2, p1, g2, g1
            if not (g1 > 0.02 and g2 < -0.02):
                continue
            tag = np.array([x, y, np.cos(p1[2]), np.sin(p1[2]),
                            np.cos(p2[2]), np.sin(p2[2])])
            if any(np.allclose(tag, f["tag"], atol=1e-5) for f in found):
                continue
            hess = sheet_hessian(p1) - sheet_hessian(p2)
            eig = np.linalg.eigvalsh(hess)
            q = p1[2] - p2[2]
            folded = abs((q + PI) % (2*PI) - PI)
            found.append(dict(
                tag=tag, x=x, y=y, p1=p1, p2=p2, q=q, period=2*PI/folded,
                hess=hess, eig=eig, sig=int(np.sum(np.sign(eig))),
                g1=g1, g2=g2, w=2 / (1/g1 - 1/g2), mult=multiplicity(x, y)))

belly = min(found, key=lambda f: np.hypot(f["x"], f["y"]))
neck = min((f for f in found if abs(f["x"] - f["y"]) < 1e-4 and f["x"] > 0.3
            and f["sig"] == 0), key=lambda f: abs(f["period"] - 2.6))
extras = [f for f in found if f is not belly and f is not neck]
assert np.hypot(belly["x"], belly["y"]) < 1e-5 and belly["sig"] == -2
assert belly["mult"] == 1 and neck["mult"] == 4
assert abs(belly["period"] / 5.9 - 1) < 0.10     # rough radii as input
assert abs(neck["period"] / 2.6 - 1) < 0.10


# ---------- independent checks of position, curvature and velocity ----------
def top_sheet(x, y):
    return brentq(lambda z: band(x, y, z) - level, 0, PI, xtol=1e-14)


scan = minimize_scalar(lambda x: top_sheet(x, x), bounds=(0.7, 1.40),
                       method="bounded", options={"xatol": 1e-9})
assert abs(scan.x - neck["x"]) < 1e-4
assert abs(2*PI / (2*PI - 2*scan.fun) - neck["period"]) < 1e-6

eps = 2e-3
for f in (belly, neck):
    x, y = f["x"], f["y"]
    c0 = top_sheet(x, y)
    hxx = (top_sheet(x+eps, y) + top_sheet(x-eps, y) - 2*c0) / eps**2
    hyy = (top_sheet(x, y+eps) + top_sheet(x, y-eps) - 2*c0) / eps**2
    hxy = (top_sheet(x+eps, y+eps) - top_sheet(x+eps, y-eps)
           - top_sheet(x-eps, y+eps) + top_sheet(x-eps, y-eps)) / (4*eps**2)
    assert np.allclose(2*np.array([[hxx, hxy], [hxy, hyy]]), f["hess"],
                       rtol=2e-3, atol=2e-3)
    shifted = []
    for mu in (level + 1e-4, level - 1e-4):
        v = root(conditions, [x, y, f["p1"][2], f["p2"][2]], args=(mu,),
                 tol=1e-13).x
        shifted.append(v[2] - v[3])
    assert abs((shifted[0] - shifted[1]) / 2e-4 * f["w"] / 2 - 1) < 1e-3

# ---------- coupling from layer Green functions over the whole zone ----------
T = sc.k * temperature / t_J
M, Nz, n_freq, N_max = 240, 640, 10, 60
ij = [(i, j) for i in range(M//2 + 1) for j in range(i + 1)]
I, J = np.array(ij).T
weight = (np.where((I == 0) | (I == M//2), 1, 2)
          * np.where((J == 0) | (J == M//2), 1, 2) * np.where(I == J, 1, 2))
assert weight.sum() == M * M
pz = 2*PI * np.arange(Nz) / Nz
energy = band((PI*(I + J)/M)[:, None], (PI*(I - J)/M)[:, None], pz[None, :])
phi = np.zeros(N_max + 1)
for k in range(n_freq):                  # higher frequencies negligible, N >= 20
    green = np.fft.ifft(1 / (1j*PI*T*(2*k + 1) + level - energy), axis=1)
    green = green[:, :N_max + 1]         # band even in p_z: G_N = G_-N
    phi += 2 * T * (weight @ (green**2).real) / M**2
del energy, green


def predicted(f, N):
    size = T / np.sinh(2*PI*T*N / f["w"]) / (
        PI * N * np.sqrt(abs(np.prod(f["eig"]))) * f["g1"] * abs(f["g2"]))
    return -f["mult"] * size * np.exp(1j * (f["q"]*N + PI*f["sig"]/4))


# periods seen in the computed coupling
N_win = np.arange(20, N_max + 1)
signal = phi[N_win] * N_win**2 * np.hanning(len(N_win) + 2)[1:-1]
freq = np.arange(0.05, 0.5, 0.0002)
spectrum = np.abs(np.exp(-2j*PI*np.outer(freq, N_win)) @ signal)
low = freq < 0.28
peak_long = freq[low][np.argmax(spectrum[low])]
peak_short = freq[~low][np.argmax(spectrum[~low])]
assert abs(peak_long - 1/belly["period"]) < 0.01     # finite window of layers
assert abs(peak_short - 1/neck["period"]) < 0.01

# amplitude and phase of each term: complex factor 1 means full agreement
N_fit = np.arange(30, 51)
rest = phi[N_fit] - sum((predicted(f, N_fit).real for f in extras),
                        np.zeros(len(N_fit)))
cols = []
for f in (belly, neck):
    wave = predicted(f, N_fit)
    cols += [wave.real, -wave.imag]
design = np.array(cols).T
scale = np.abs(design).max()
coef = np.linalg.lstsq(design / scale, rest / scale, rcond=None)[0]
factor = [complex(coef[0], coef[1]), complex(coef[2], coef[3])]

# ---------- output ----------
radius_100 = top_sheet(0, 0) / p_free
radius_110 = np.sqrt(2) * brentq(lambda x: band(x, x, 0) - level, 1, 2.2) / p_free
radius_neck = brentq(lambda s: band(*(L_point + s*neck_dir)) - level, 0, 0.9) / p_free
area = a * a / 2
to_mJ = 4 * (V_eV*sc.e)**2 / t_J / area * 1e3
print(f"lattice constant a = {a*1e9:.3f} nm, layer spacing d = {d*1e9:.4f} nm")
print(f"energy scale t = {t_eV:.2f} eV, plane potential V = {V_eV:.2f} eV")
print(f"free-electron radius = {2*p_free/a*1e-9:.3f} nm^-1")
print(f"input radii [100], [110], neck = {target} free-electron radii")
print(f"ratios r2 = {r2:.5f}, r3 = {r3:.5f}")
print(f"hopping energies, shells 1-3 = {-t_eV/4:.4f}, {-r2*t_eV/2:.4f}, "
      f"{-r3*t_eV/8:.4f} eV")
print(f"trial level = {trial_level*t_eV:.4f} eV, holds {trial_count:.4f} electrons/atom")
print(f"Fermi level above Gamma = {level*t_eV:.4f} eV")
print(f"L state above Gamma = {band(*L_point)*t_eV:.4f} eV")
print(f"electron count, second cell = {count:.4f} per atom")
print(f"final radii [100], [110], neck = {radius_100:.4f}, {radius_110:.4f}, "
      f"{radius_neck:.4f} free-electron radii")
print(f"starts = {starts}, distinct stationary vectors = {len(found)}")
for name, f in [("belly", belly), ("neck", neck)] + [
        (f"extra{i+1}", f) for i, f in enumerate(extras[:3])]:
    R1, R2 = (2/a * 2/abs(e) * 1e-9 for e in f["eig"])
    amp0 = f["mult"] * f["w"] / (2*PI**2 * np.sqrt(abs(np.prod(f["eig"])))
                                 * f["g1"] * abs(f["g2"]))
    print(f"{name}: k_par = ({f['x']/PI:.4f}, {f['y']/PI:.4f}) 2pi/a, "
          f"multiplicity {f['mult']}")
    print(f"{name}: q = {f['q'] % (2*PI):.4f} rad/layer, period = "
          f"{f['period']:.3f} layers = {f['period']*d*1e9:.4f} nm")
    print(f"{name}: Hessian eigenvalues = {f['eig'][0]:.4f}, {f['eig'][1]:.4f}, "
          f"signature {f['sig']}")
    print(f"{name}: curvature radii = {R1:.3f}, {R2:.3f} nm^-1")
    print(f"{name}: velocity = {f['w']*t_J*d/sc.hbar/1e6:.4f} 10^6 m/s")
    print(f"{name}: N^2 x amplitude at T=0 = {amp0*to_mJ:.4f} mJ/m^2")
print(f"temperature = {temperature:.0f} K, kT = {T*t_eV*1e3:.2f} meV")
print(f"periods from full-zone coupling = {1/peak_long:.3f}, "
      f"{1/peak_short:.3f} layers")
for name, c in zip(("belly", "neck"), factor):
    print(f"{name}: full-zone/predicted amplitude = {abs(c):.3f}, "
          f"phase difference = {np.angle(c):.3f} rad")
for N in (30, 31, 32, 33, 34, 35):
    total = sum(predicted(f, N).real for f in found)
    print(f"N = {N}: J full zone = {phi[N]*to_mJ*1e6:.2f} nJ/m^2 x 10^-3, "
          f"stationary sum = {total*to_mJ*1e6:.2f} nJ/m^2 x 10^-3"
          .replace(" nJ/m^2 x 10^-3", " nJ/m^2"))
# corrections of relative order 1/N and (T/neck depth)^2 N remain at N = 30-50
assert all(abs(c - 1) < 0.3 for c in factor)
print("verified")
```

Running it gives:

```
lattice constant a = 0.361 nm, layer spacing d = 0.1805 nm
energy scale t = 3.00 eV, plane potential V = 0.10 eV
free-electron radius = 13.604 nm^-1
input radii [100], [110], neck = (1.06, 0.95, 0.19) free-electron radii
ratios r2 = 0.03948, r3 = -0.30578
hopping energies, shells 1-3 = -0.7500, -0.0592, 0.1147 eV
trial level = 7.3197 eV, holds 1.0073 electrons/atom
Fermi level above Gamma = 7.2957 eV
L state above Gamma = 6.9586 eV
electron count, second cell = 1.0007 per atom
final radii [100], [110], neck = 1.0572, 0.9481, 0.1833 free-electron radii
starts = 55, distinct stationary vectors = 2
belly: k_par = (0.0000, 0.0000) 2pi/a, multiplicity 1
belly: q = 5.1920 rad/layer, period = 5.758 layers = 1.0394 nm
belly: Hessian eigenvalues = -2.4627, -2.4627, signature -2
belly: curvature radii = 4.499, 4.499 nm^-1
belly: velocity = 0.9814 10^6 m/s
belly: N^2 x amplitude at T=0 = 0.5653 mJ/m^2
neck: k_par = (0.4119, 0.4119) 2pi/a, multiplicity 4
neck: q = 3.8079 rad/layer, period = 2.538 layers = 0.4582 nm
neck: Hessian eigenvalues = -3.4985, 5.0676, signature 0
neck: curvature radii = 3.167, 2.187 nm^-1
neck: velocity = 0.5186 10^6 m/s
neck: N^2 x amplitude at T=0 = 2.5028 mJ/m^2
temperature = 200 K, kT = 17.23 meV
periods from full-zone coupling = 5.754, 2.539 layers
belly: full-zone/predicted amplitude = 0.999, phase difference = 0.010 rad
neck: full-zone/predicted amplitude = 0.998, phase difference = 0.009 rad
N = 30: J full zone = -193.20 nJ/m^2, stationary sum = -208.00 nJ/m^2
N = 31: J full zone = -35.39 nJ/m^2, stationary sum = -35.30 nJ/m^2
N = 32: J full zone = 993.72 nJ/m^2, stationary sum = 987.13 nJ/m^2
N = 33: J full zone = -1774.86 nJ/m^2, stationary sum = -1782.15 nJ/m^2
N = 34: J full zone = 730.11 nJ/m^2, stationary sum = 734.84 nJ/m^2
N = 35: J full zone = -81.99 nJ/m^2, stationary sum = -86.58 nJ/m^2
verified
```
